# The Mott–Schottky Grain-Boundary Resistivity Ratio for High Barriers

## Result and model

A grain boundary whose charge has the sign of the mobile carriers repels them and leaves a depleted layer on each side. Let $q$ be the carrier charge, $\Phi$ the potential at the boundary relative to the bulk, and $x=q\Phi/kT>0$. If the boundary resistivity $\rho_{gb}$ is the mean resistivity over both layers, then, relative to the bulk value $\rho_b$,

$$\frac{\rho_{gb}}{\rho_b}=\int_0^1 e^{xu^2}\,du\;\simeq\;\frac{e^x}{2x}\qquad(x\gg1). \tag{1}$$

The integral is the full result of the model; the last form is its leading term for a high barrier.

The boundary is a flat sheet at $s=0$, and $s$ is the distance from it on either side. The dopants are immobile. Within a distance $L$ of the sheet the charge density is uniform and equal to $-qN$, opposite in sign to the carriers. The carriers' own charge is neglected there, and beyond $L$ the material is neutral. This is the Mott–Schottky, or depletion, approximation. The permittivity $\varepsilon$ and the carrier mobility are uniform, the carriers are non-degenerate, and the sheet adds no resistance of its own.

## The potential

In one layer Poisson's equation reads

$$\frac{d^2\phi}{ds^2}=-\frac{(-qN)}{\varepsilon}=\frac{qN}{\varepsilon}. \tag{2}$$

The neutral bulk is field-free and is taken as the zero of potential, so $\phi(L)=0$ and $\phi'(L)=0$. Integrating twice inward from $s=L$ gives

$$\phi(s)=\frac{qN}{2\varepsilon}(L-s)^2=\Phi\left(1-\frac sL\right)^2,\qquad L=\sqrt{\frac{2\varepsilon\Phi}{qN}}. \tag{3}$$

The expression for $L$ follows from $\phi(0)=\Phi$. It holds for either sign of $q$, because $\Phi$ has the same sign as $q$.

The field pointing away from the sheet is $-\phi'(0)=qNL/\varepsilon$ on each side. By Gauss's law the sheet carries the charge $Q=2qNL$ per area, which balances the two layers. Inserting $L=Q/(2qN)$ in $\Phi=qNL^2/(2\varepsilon)$ gives

$$\Phi=\frac{Q^2}{8\varepsilon qN}. \tag{4}$$

The effect of doping therefore depends on what is held fixed. At fixed $\Phi$ and $T$ the ratio (1) does not depend on $N$, and only $L$ changes. At fixed sheet charge, heavier doping lowers the barrier and, through the exponential, the ratio.

## Why the resistances add

Let $p(s)$ be the carrier density, $p_b$ its bulk value and $D$ the diffusion coefficient. With the Einstein relation, the current density normal to the boundary is

$$J=-qD\left(\frac{dp}{ds}+\frac{qp}{kT}\frac{d\phi}{ds}\right), \tag{5}$$

where, in this section, $s$ runs in one direction through both layers. Define $\psi$, the electrochemical potential divided by $q$, through $p=p_b\,e^{q(\psi-\phi)/kT}$. Then $dp/ds=(qp/kT)(\psi'-\phi')$, the terms in $\phi'$ cancel, and

$$J=-\sigma\frac{d\psi}{ds},\qquad \sigma=\frac{q^2D\,p}{kT}. \tag{6}$$

In equilibrium $J=0$ and $\psi=0$ everywhere, so that

$$p(s)=p_b\,e^{-q\phi(s)/kT},\qquad \rho(s)=\frac1\sigma=\rho_b\,e^{x(1-|s|/L)^2}. \tag{7}$$

A small applied voltage makes $\psi'$ of first order in the bias. The bias also changes $\phi$, $p$ and the layer widths, but these first-order changes in $\sigma$ multiply $\psi'$ and enter $J$ only in second order. The equilibrium resistivity (7) may therefore be used. In a steady state without recombination $J$ is the same at every $s$. At the two ends the material is neutral with $p=p_b$, so $\psi=\phi$ there and the drop of $\psi$ is the applied voltage $U$. Integrating (6) gives

$$U=J\int_{-L}^{L}\rho(s)\,ds. \tag{8}$$

How the electrostatic drop is distributed inside the layers does not matter in this order. The condition is a voltage per boundary well below $kT/|q|$.

The two layers are mirror images. The mean over the thickness $2L$ is, with $u=1-s/L$,

$$\frac{\rho_{gb}}{\rho_b}=\frac{1}{2L}\cdot2\int_0^L e^{x(1-s/L)^2}ds=\int_0^1e^{xu^2}du\equiv I(x). \tag{9}$$

The factor 2 for two layers cancels against the 2 in the thickness. The 2 in $e^x/(2x)$ must therefore have another origin.

## Asymptotic integration

For large $x$ the integrand is concentrated at $u=1$, next to the sheet. Measure the exponent from its maximum by $t=x(1-u^2)$. Then $u=(1-t/x)^{1/2}$ and $du=-dt/(2xu)$. The limits $u=0,1$ become $t=x,0$, and the minus sign restores their order:

$$I(x)=\frac{e^x}{2x}K(x),\qquad K(x)=\int_0^x\frac{e^{-t}}{\sqrt{1-t/x}}\,dt. \tag{10}$$

It remains to show that $K\to1$. The inverse root is at least 1, so $K\ge1-e^{-x}$. For an upper bound, split the integral at $t=x/2$. On $0\le w\le\tfrac12$ the function $(1-w)^{-1/2}$ is convex and lies below its chord, $1+2(\sqrt2-1)w$. With $w=t/x$, and with $\int_0^\infty e^{-t}dt=\int_0^\infty te^{-t}dt=1$, the first part is at most $1+2(\sqrt2-1)/x$. In the second part $e^{-t}\le e^{-x/2}$, and

$$\int_{x/2}^x\frac{dt}{\sqrt{1-t/x}}=x\int_{1/2}^1\frac{dw}{\sqrt{1-w}}=\sqrt2\,x.$$

Together,

$$1-e^{-x}\le K(x)\le1+\frac{2(\sqrt2-1)}{x}+\sqrt2\,x\,e^{-x/2}. \tag{11}$$

Both sides tend to 1, which proves (1).

The corrections follow from the expansion $(1-w)^{-1/2}=1+\tfrac12w+\tfrac38w^2+\tfrac5{16}w^3+\dots$ and $\int_0^\infty t^ke^{-t}dt=k!$. On $w\le\frac12$ the remainder after a fixed number of terms is bounded by a constant times the next power of $w$. The rest of the range, and the extension of the upper limit to infinity, change the result by exponentially small amounts. Hence

$$K(x)=1+\frac1{2x}+\frac3{4x^2}+\frac{15}{8x^3}+\dots \tag{12}$$

This is an asymptotic series. Successive terms have the ratio $(2k+1)/(2x)$, which exceeds 1 once $k$ is large enough, so at given $x$ the series must be cut off.

The leading law gives 0.78 of the full integral at $x=2$, 0.86 at $x=5$, 0.94 at $x=10$ and 0.97 at $x=20$. For low barriers it fails altogether. Expanding (9) for small $x$ gives $I=1+x/3+\dots$, which tends to the bulk value as it must, whereas $e^x/(2x)$ diverges.

## Where the resistance sits

Close to the sheet the exponent in (7) is

$$x\left(1-\frac sL\right)^2=x-\frac{s}{\ell}+\frac{xs^2}{L^2},\qquad \ell=\frac{L}{2x}. \tag{13}$$

At $s=\ell$ the quadratic term is only $1/(4x)$. The resistivity therefore falls from its peak $\rho_be^x$ almost exponentially with the decay length $\ell$. Each side contributes about $\rho_be^x\ell$ to the resistance per area, and dividing the sum $2\rho_be^x\ell$ by $2L$ gives $e^x/(2x)$ again. The 2 in the denominator is the slope of the parabola at its top, which is twice that of a straight line with the same height and width. For such a straight barrier the mean would be $\int_0^1e^{xu}du=(e^x-1)/x$, about twice as large.

In the exponential approximation, half the resistance of a layer lies within $\ell\ln2$ of the sheet. The positive quadratic term in (13) grows with $s$, gives more weight to larger distances, and moves this point outward.

## Reading a barrier from a measured ratio

Let $r$ be a known ratio and use the leading law. Then $r=e^x/(2x)$ is equivalent to $-xe^{-x}=-1/(2r)$. The leading law has its minimum $e/2\approx1.36$ at $x=1$, and $d\ln r/dx=1-1/x$ is positive for $x>1$. For $r>e/2$ there is therefore one solution on that side:

$$x=-W_{-1}\!\left(-\frac1{2r}\right), \tag{14}$$

where $W_{-1}$ is the lower real branch of the Lambert function. If the true ratio is larger than the leading law by the factor $K$, the inferred $x$ is too large by about $\ln K/(1-1/x)$.

The same derivative gives the temperature dependence. With $\Phi$ held fixed, $x=q\Phi/kT$ and

$$\frac{d\ln r}{d(1/kT)}=q\Phi\left(1-\frac1x\right)=q\Phi-kT, \tag{15}$$

so in leading order the slope of an Arrhenius plot of the ratio lies below the barrier by $kT$.

## Mobile charge and incomplete ionization

The depletion approximation neglects the carriers' charge and assumes a fixed charge that is uniform up to a sharp edge. Both can be relaxed. Take holes, with acceptor density $N_A$ and a smaller density $N_D$ of ionized donors, and let $y=q\phi/kT$. The density of ionized acceptors is $N_A/(1+p/p_1)$, where $p_1$ is the hole density at which half of them are ionized. With $a=p_b/p_1$, bulk neutrality requires

$$\frac{N_A}{1+a}=N_D+p_b. \tag{16}$$

Deep in the layer all acceptors are ionized, so $N=N_A-N_D$. From (3), $q^2N/(\varepsilon kT)=2x/L^2$, and Poisson's equation becomes

$$\frac{d^2y}{ds^2}=\frac{2x}{L^2}\,\frac1N\left[\frac{N_A}{1+ae^{-y}}-N_D-p_be^{-y}\right]. \tag{17}$$

Multiply by $dy/ds$ and integrate from the bulk, where $y$ and $dy/ds$ vanish:

$$\left(\frac{dy}{ds}\right)^2=\frac{4x}{L^2}G(y), \tag{18}$$

$$G=\frac1N\left[N_A\left(y+\ln\frac{1+ae^{-y}}{1+a}\right)-N_Dy-p_b(1-e^{-y})\right].$$

For large $y$ the terms in $e^{-y}$ vanish and

$$G\to y-\delta,\qquad \delta=\frac{N_A\ln(1+a)+p_b}{N_A-N_D}. \tag{19}$$

The depletion approximation corresponds to $G=y$. The layer now has no sharp edge, so the excess resistance over the bulk is used. For one side, divided by $\rho_bL$, it is

$$\int_0^\infty(e^y-1)\frac{ds}{L}=\int_0^x\frac{e^y-1}{\sqrt{4xG(y)}}\,dy. \tag{20}$$

For large $x$ the region near $y=x$ dominates. Put $y=x-t$ and use (19). The root becomes $2x\sqrt{1-(t+\delta)/x}$, and expanding it as before gives

$$\frac{\rho_{gb}}{\rho_b}=\frac{e^x}{2x}\left[1+\frac{1+\delta}{2x}+O\!\left(\frac1{x^2}\right)\right], \tag{21}$$

with $L$ from (3) still the reference thickness. At a given barrier the leading law survives, since at large $y$ the function $G$ differs from $y$ only by a constant. The first correction changes, because the slope at the sheet is slightly smaller. With full ionization and no donors, $a\to0$ and $p_b=N$, so $\delta=1$: the first correction is $1/x$, twice that in (12).

At a given sheet charge the change is larger. The charge fixes the slope at the sheet, and by (18) and (19) the barrier then exceeds the value (4) by $\delta kT/q$. The ratio rises by a factor of roughly $e^\delta$, so (4) should not be used to predict a ratio without this shift.

## A boundary in p-type Cu2O

Cuprous oxide suits the model because its hole mobility is moderate and its gap wide. The inputs are rough: $T=300$ K, relative permittivity 7.5, hole mobility 100 cm²/Vs, hole mass 0.58 electron masses, $N_A=2\times10^{14}$ cm⁻³, $N_D=1\times10^{14}$ cm⁻³, and an acceptor level 0.30 eV above the valence band. The barrier is chosen as $\Phi=0.30$ V and the grain size as 50 µm.

With $kT=25.85$ meV, $x=300/25.85=11.605$. The net charge density is $N=1\times10^{14}$ cm⁻³, and (3) gives

$$L=\sqrt{\frac{2(7.5)(8.854\times10^{-14})(0.30)}{(1.602\times10^{-19})(10^{14})}}\ \text{cm}=1.58\ \mu\text{m}.$$

The two layers take up 3.15 µm, well below the grain size. The leading law gives

$$\frac{e^x}{2x}=\frac{1.0959\times10^5}{23.21}=4722,$$

and the full integral 4960, larger by the factor $K=1.05$. The series (12) up to its third correction gives $1+0.043+0.006+0.001=1.050$.

Two numerical checks test separate steps. Solving Poisson's equation on a grid, with the sheet charge and layer width taken from the formulas above, and averaging the resulting resistivity gives 4961. Solving the linearized form of (5) under bias, with the parabola (3) as the equilibrium potential, gives 4961 when the voltage falls evenly across the layers and 4960 when it is concentrated near the sheet, as (8) requires.

The decay length is $\ell=1577/23.21=68$ nm. Half the resistance of a layer lies within 50 nm of the sheet, against the estimate $\ell\ln2=47$ nm; the shift is outward, as derived. Inverting the ratio 4960 by (14) gives 0.3014 V, too high by 1.4 mV.

Incomplete ionization sets the bulk resistivity. For an acceptor level $E_A$ above the valence band, with a twofold spin degeneracy of the neutral acceptor, $p_1=\tfrac12N_v\,e^{-E_A/kT}$, where $N_v=2(2\pi mkT/h^2)^{3/2}$ is the effective density of states for the hole mass $m$. This gives $p_1=5.06\times10^{13}$ cm⁻³, and from (16) follow $p_b=2.83\times10^{13}$ cm⁻³ and $\rho_b=2.2\times10^3$ Ω cm. The resistance of one boundary is

$$2L\rho_bI=(3.154\times10^{-4})(2207)(4960)\ \Omega\,\text{cm}^2=3.5\times10^3\ \Omega\,\text{cm}^2.$$

For a stack of grains of size $d$ with every boundary normal to the current, the mean resistivity over that of the bulk is $1+(2L/d)(I-1)=1+0.0631\times4959=314$. The boundaries, 6 % of the length, carry almost the whole voltage.

## What the model leaves out in this example

**Mobile charge.** Here $a=0.559$ and $\delta=2(0.444)+0.283=1.17$. The integral (20) gives $K=1.115$ and a ratio of 5266, 6 % above the depletion result for the same barrier; the first-order form (21) gives $K=1.09$. If the sheet charge were held fixed instead, the barrier would be 30 mV higher and the ratio about three times as large.

**Emission over the barrier.** Drift-diffusion assumes that carriers scatter often within $\ell$. A cautious estimate of the error treats free emission across the sheet as a resistance in series. In a Maxwell distribution of mass $m$ and density $p$, the flow per area in one direction is $pv$ with $v=\sqrt{kT/2\pi m}=3.5\times10^6$ cm/s. A small drop $\Delta\psi$ at the sheet unbalances the two opposite flows $p(0)v$ by the fraction $q\Delta\psi/kT$, so the added resistance would be $kT/[q^2v\,p(0)]$, or 5 % of the boundary resistance. This overstates the error if holes scatter equally on both sides of the sheet, because drift-diffusion then already describes the crossing. What remains is of second order in the ratio of the mean free path, here about 3 nm, to $\ell$, and amounts to a few tenths of a percent. It grows with the mobility, which is why a moderate mobility favours the model.

**Random charges.** The sheet holds $3.2\times10^{10}$ elementary charges per cm², and both they and the dopants are discrete. Take their positions as random and independent, and sum the unscreened potentials of sheet charges at height $\ell$ and of dopants, in each case within a radius $L$. The barrier then has a spread of 21 meV, or $0.82\,kT$. If patches of the boundary conduct in parallel and the spread is Gaussian, the mean conductance rises by the factor $e^{0.82^2/2}=1.40$. Averaging over 2000 random placements of the charges in the same geometry gives 1.38, which supports the Gaussian estimate but not the assumptions about screening and patches. The immediate neighbourhood of a single acceptor has to be left out of this average, because the exponential of a point-charge potential has no finite mean there; such close placements are so rare that they are unlikely to occur in a sample of this size. In this unscreened estimate the boundary resistivity falls by nearly 30 %. If the neutral bulk beyond each layer is treated as a conducting plane that screens the charges, the spread shrinks to about $0.63\,kT$ and the fall to about 18 %. Either value is the largest of the effects estimated here for a fixed mean barrier.

**Tunnelling.** A hole at energy $kT$ below the top meets a nearly triangular barrier of slope $2q\Phi/L$ on each side. The semiclassical exponent for one side is

$$\frac{2}{\hbar}\int\!\sqrt{2m\left(kT-\frac{2q\Phi s}{L}\right)}\,ds=\frac{2}{3\sqrt x}\,\frac{kT}{E_t},\qquad E_t=\frac{\hbar q}{2}\sqrt{\frac{N}{m\varepsilon}}, \tag{22}$$

where the integral runs from the sheet to the point at which the root vanishes, and (3) was used for $L$. With $E_t/kT=3.4\times10^{-3}$ the exponent is nearly 60, so tunnelling at this depth is negligible. Only holes within a few meV of the top get through: the energy scale of the cusp, $(\hbar^2F^2/2m)^{1/3}$ with $F=2q\Phi/L$, is 2 meV, or $0.08\,kT$. Tunnelling there, less reflection just above the top, raises the thermal flux across the cusp by 2 to 3 %. This changes the emission term above, itself at most 5 % of the boundary resistance, by that fraction.

**Smaller effects.** The hole density is $3\times10^{-6}$ of the effective density of states, so degeneracy plays no part. With a gap of 2.1 eV, the ratio of electrons to holes at the sheet is of order $10^{-14}$. A core 1 nm thick with the peak resistivity would add 0.7 %; a more resistive core would add proportionally more. The linear range requires well below 26 mV per boundary, a mean field well below 5 V/cm for these grains.

**Comparison with real material.** The permittivity, gap and mobility are of the size found in good Cu2O near room temperature. The doping is on the light side, and the barrier is an assumption, not a measured value. The assumption most easily broken in a real polycrystal is that all boundaries are alike. With everything else fixed, a barrier lower by 0.10 V reduces $x$ by 3.87 and the leading law by a factor of about 32, far more than any correction above. Current that can choose its path will favour such boundaries, so the factor 314 applies to the stack of equal boundaries alone. The dopants must also be frozen in place. If the temperature is high enough for negatively charged acceptor defects to migrate, the positive sheet attracts them, the fixed charge is no longer uniform, and the parabola (3) has to be replaced. The remaining digits are in the numerical output below.

## Calculated quantities

```
Leading law over full integral I(x):
  x =    2: I = 2.3645e+00, law/I = 0.7813
  x =    5: I = 1.7172e+01, law/I = 0.8643
  x =   10: I = 1.1682e+03, law/I = 0.9427
  x =   20: I = 1.2459e+07, law/I = 0.9736
  x =   40: I = 2.9806e+15, law/I = 0.9872
Cu2O example, rough inputs:
  temperature 300 K, kT 25.85 meV
  relative permittivity 7.5, hole mobility 100 cm2/Vs
  hole mass 0.58 m0, electron mass 1.0 m0, gap 2.1 eV
  acceptors 2.0e+14, donors 1.0e+14 cm^-3
  acceptor level 0.30 eV, barrier 0.30 V
  grain size 50 um
Results:
  x = 11.605, exp(x) = 1.0959e+05
  one layer L = 1577 nm, both = 3154 nm
  peak field = 0.00380 MV/cm
  boundary charge = 3.154e+10 cm^-2 (elementary charges)
  half-ionization density p1 = 5.057e+13 cm^-3
  bulk holes = 2.828e+13 cm^-3, at core 2.580e+08 cm^-3
  bulk resistivity = 2.207e+03 ohm cm
  ratio, leading law = 4721.9
  ratio, full integral = 4960.5, K = 1.0505
  ratio, Poisson grid = 4960.6
  ratio, drift-diffusion = 4960.8 and 4960.5
  boundary resistance = 3.453e+03 ohm cm2
  polycrystal over bulk resistivity = 313.8
  decay length L/(2x) = 67.9 nm
  half-resistance distance = 50.4 nm
  its estimate L ln2/(2x) = 47.1 nm
  barrier inferred from full ratio = 0.3014 V
Neglected effects:
  full Poisson: delta = 1.171, K = 1.1151
  first-order estimate of that K = 1.0935
  full-Poisson ratio = 5265.7
  emission velocity = 3.532e+06 cm/s
  thermionic series resistance = +5.1 %
  random charges: barrier spread = 21.2 meV
  conductance gain from spread = 1.40 (estimate)
  same gain by Monte Carlo = 1.38
  tunnelling energy / kT = 3.4e-03
  degeneracy p/Nv = 2.6e-06
  electrons/holes at core = 2.2e-14
  1 nm core at peak resistivity = +0.70 %
  bias limit kT/q = 25.9 mV per boundary
  mean field at that limit = 5.17 V/cm
```
